# Crystal-field and spin-orbit parameters of ZnO from its valence splittings: a numerical check

```python
"""
Quasi-cubic model of the wurtzite valence-band top, inverted for ZnO.
H = cf*Lz^2 + (so/3)*L.sigma acts on three p orbitals times spin.
cf: crystal-field parameter, so: spin-orbit parameter (both meV).
Gamma9: |Jz| = 3/2; Gamma7: |Jz| = 1/2.
x = E(Gamma9)-E(upper Gamma7), y = E(Gamma9)-E(lower Gamma7).
Result under test: cf and so are the two roots of
t^2 - (x+y)*t + 1.5*x*y = 0; the optical polarization tells which is which.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import fsolve, brentq


def angular_momentum(l):
    """Lx, Ly, Lz in the basis m = l, ..., -l."""
    m = np.arange(l, -l - 1, -1)
    raising = np.diag(np.sqrt(l * (l + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(raising + raising.T) / 2 + 0j,
            (raising - raising.T) / 2j, np.diag(m) + 0j]


pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]), np.diag([1, -1]) + 0j]
L1 = angular_momentum(1)
Jz = np.real(np.diag(np.kron(L1[2], np.eye(2))
                     + np.kron(np.eye(3), pauli[2]) / 2))
in9 = np.where(np.abs(Jz) > 1)[0]
in7 = np.where(np.abs(Jz) < 1)[0]


def diagonalize(cf, so_par, so_perp=None):
    """Energies of Gamma9, upper and lower Gamma7, and Gamma7 vectors."""
    so_perp = so_par if so_perp is None else so_perp
    H = cf * np.kron(L1[2] @ L1[2], np.eye(2))
    for k, strength in enumerate((so_perp, so_perp, so_par)):
        H = H + strength / 3 * np.kron(L1[k], pauli[k])
    assert np.allclose(H[np.ix_(in9, in7)], 0)
    e9 = np.linalg.eigvalsh(H[np.ix_(in9, in9)])
    e7, v7 = np.linalg.eigh(H[np.ix_(in7, in7)])
    vectors = np.zeros((6, 4), complex)
    vectors[in7] = v7
    return e9[0], e7[3], e7[0], vectors


def splittings(cf, so_par, so_perp=None):
    """Upper Gamma7 - Gamma9 and Gamma9 - lower Gamma7."""
    e9, top, low, _ = diagonalize(cf, so_par, so_perp)
    return np.array([top - e9, e9 - low])


def invert(x, y):
    """Closed-form roots, larger one first."""
    total, product = x + y, 1.5 * x * y
    root = np.sqrt(total**2 - 4 * product)
    return (total + root) / 2, (total - root) / 2


def numerical_solution(target, start):
    """Solve for cf and so using only the diagonalization."""
    answer, info, flag, _ = fsolve(
        lambda p: splittings(*p) - target, start, full_output=True, xtol=1e-12)
    return answer, np.max(np.abs(info["fvec"])) < 1e-8


# Inversion with Gamma9 in the middle
a, b = 4.9, 43.7
given = np.array([a, b])
x, y = -a, b
cf, so = invert(x, y)
found = []
for c0 in np.linspace(-83, 87, 8):
    for s0 in np.linspace(-79, 91, 8):
        answer, good = numerical_solution(given, [c0, s0])
        if good and not any(np.allclose(answer, f, atol=1e-5) for f in found):
            found.append(answer)
found.sort(key=lambda p: -p[0])
assert len(found) == 2
assert np.allclose(found, [[cf, so], [so, cf]], atol=1e-5)
assert abs(cf - 45.8) < 0.05 and abs(so + 7.0) < 0.05

# Gamma9 lies between the Gamma7 levels exactly when cf*so < 0
rng = np.random.default_rng(4)
for c, s in rng.uniform(-60, 60, (300, 2)):
    up, down = splittings(c, s)
    assert (up > 0 and down > 0) == (c * s < 0)

# Same-side distances of Gamma7 from Gamma9 have a smallest possible ratio
ratios = []
for angle in np.linspace(0.01, np.pi / 2 - 0.01, 1001):
    for sign in (1, -1):
        d = np.abs(splittings(sign * np.cos(angle), sign * np.sin(angle)))
        ratios.append(d.max() / d.min())
min_ratio = min(ratios)
assert abs(min_ratio - (2 + np.sqrt(3))) < 1e-4
ratio_if_lowest = (a + b) / b
assert ratio_if_lowest < min_ratio

# Alternative: Gamma9 topmost with the same successive splittings
cf_alt, so_alt = invert(a, a + b)
e9_alt, top_alt, low_alt, _ = diagonalize(cf_alt, so_alt)
assert np.allclose([e9_alt - top_alt, top_alt - low_alt], given)

# Optical strengths for an s-like conduction band, from eigenvectors
bra_z = np.array([0, 1, 0])
bra_x = np.array([-1, 0, 1]) / np.sqrt(2)


def strength(bra, vectors):
    """Sum over electron spin, mean over the two states of a doublet."""
    return np.sum(np.abs(np.kron(bra, np.eye(2)) @ vectors)**2) / 2


weights = []
for c, s in ((cf, so), (so, cf)):
    upper = diagonalize(c, s)[3][:, 2:]
    w = strength(bra_z, upper)
    assert abs(w - (2 * s / 3 - x) / (y - x)) < 1e-9
    assert abs(strength(bra_x, upper) - (1 - w) / 2) < 1e-9
    weights.append(w)
gamma9_states = np.eye(6)[:, in9]
across9 = strength(bra_x, gamma9_states)
along9 = strength(bra_z, gamma9_states)
assert abs(across9 - 0.5) < 1e-12 and along9 < 1e-12
e9, e7_top, e7_low, vec7 = diagonalize(cf, so)
across_top = strength(bra_x, vec7[:, 2:])
weight_low = strength(bra_z, vec7[:, :2])

# Sensitivity: finite differences of the numerical inversion
step = 0.05
slopes = []
for change in (np.array([step, 0]), np.array([0, step])):
    plus, ok1 = numerical_solution(given + change, [cf, so])
    minus, ok2 = numerical_solution(given - change, [cf, so])
    assert ok1 and ok2
    slopes.append((plus - minus) / (2 * step))
slope_formula = np.array([1.5 * b - so, 1.5 * a + so]) / (2 * so - (x + y))
assert np.allclose([s[1] for s in slopes], slope_formula, atol=1e-4)
assert np.allclose([s[0] for s in slopes],
                   np.array([-1, 1]) - slope_formula, atol=1e-4)

# Unequal spin-orbit constants along and across the c axis
anisotropic = []
for rho in (0.5, 1.0, 2.0):
    q = 4 + 2 * rho**2
    third = ((x + y) - np.sqrt((x + y)**2 - q * x * y)) / q
    pair = (x + y - 3 * third, 3 * third)
    assert np.allclose(splittings(pair[0], pair[1], rho * pair[1]), given)
    assert pair[1] < 0
    anisotropic.append((rho, *pair))

# Sign reversal by d admixture: p shell coupled to the t2 part of a d shell
r2 = np.sqrt(2)
p_real = np.array([[-1, 0, 1], [1j, 0, 1j], [0, r2, 0]]).T / r2
d_real = np.array([[0, 1j, 0, 1j, 0], [0, -1, 0, 1, 0],
                   [-1j, 0, 0, 0, 1j], [0, 0, r2, 0, 0],
                   [1, 0, 0, 0, 1]]).T / r2
Lp = [p_real.conj().T @ M @ p_real for M in L1]
Ld = [d_real.conj().T @ M @ d_real for M in angular_momentum(2)]
for k in range(3):
    assert np.allclose(Ld[k][:3, :3], -Lp[k])
zeta_p, zeta_d, pd_gap = 20.0, 130.0, 5000.0
d_weight = (zeta_p - 2 * so / 3) / (zeta_p + zeta_d)
d_weight_zero = zeta_p / (zeta_p + zeta_d)


def hybrid_splitting(weight, scale):
    """j=3/2-like quartet minus doublet at the top of the p-d model."""
    coupling = pd_gap / 2 * np.tan(2 * np.arcsin(np.sqrt(weight)))
    orbital = np.diag([0.0] * 3 + [-pd_gap] * 5)
    for k in range(3):
        orbital[k, 3 + k] = orbital[3 + k, k] = coupling
    H = np.kron(orbital, np.eye(2)).astype(complex)
    for k in range(3):
        shell = np.zeros((8, 8), complex)
        shell[:3, :3] = zeta_p * Lp[k]
        shell[3:, 3:] = zeta_d * Ld[k]
        H += scale * np.kron(shell, pauli[k] / 2)
    e = np.linalg.eigvalsh(H)[-6:]
    quartet_on_top = e[2] - e[1] > e[4] - e[3]
    return (e[5] - e[0]) * (1 if quartet_on_top else -1) / scale


# Small scale isolates the first-order law; error is linear in the scale
assert abs(hybrid_splitting(d_weight, 1e-3) - so) < 0.02
assert abs(hybrid_splitting(0.0, 1e-3) - 1.5 * zeta_p) < 0.02
hybrid_full = hybrid_splitting(d_weight, 1.0)
assert hybrid_full < 0

# Exciton lines used as band splittings: hydrogenic binding, rough inputs
rydberg = const.value("Rydberg constant times hc in eV") * 1e3
m_e, m_h, eps = 0.28, 0.59, 8.0


def binding(hole_mass):
    return rydberg / eps**2 * m_e * hole_mass / (m_e + hole_mass)


shift = binding(m_h) - binding(0.9 * m_h)
a_band, b_band = a - shift, b + shift
cf_band, so_band = invert(-a_band, b_band)
assert np.allclose(splittings(cf_band, so_band), [a_band, b_band])
flip_mass = brentq(lambda m: binding(m_h) - binding(m) - a, 0.1, m_h)

# Strain changes the crystal field; rough deformation potential
deformation_eV, strain = 3.0, 1e-3
cf_shift = deformation_eV * 1e3 * strain
strained = splittings(cf + cf_shift, so)
assert abs(strained[0] - a) < 0.1 * abs(strained[1] - b)
k_meV = const.k / const.e * 1e3

print(f"Given upper splitting a: {a:.1f} meV")
print(f"Given lower splitting b: {b:.1f} meV")
print(f"x, y: {x:.1f}, {y:.1f} meV")
print(f"Sum cf+so: {x + y:.1f} meV")
print(f"Product cf*so: {1.5 * x * y:.3f} meV^2")
print(f"Discriminant: {(x + y)**2 - 6 * x * y:.2f} meV^2")
print(f"Root of discriminant: {cf - so:.3f} meV")
print(f"Crystal field cf: {cf:.3f} meV")
print(f"Spin-orbit so: {so:.3f} meV")
print(f"Distinct numerical solutions: {len(found)}")
for i, f in enumerate(found):
    print(f"Numerical solution {i + 1} (cf, so): {f[0]:.3f}, {f[1]:.3f} meV")
print(f"Gamma9 energy: {e9:.3f} meV")
print(f"Upper Gamma7 energy: {e7_top:.3f} meV")
print(f"Lower Gamma7 energy: {e7_low:.3f} meV")
print(f"Gamma7 block, first diagonal: {cf - so / 3:.3f} meV")
print(f"Gamma7 block, off-diagonal: {r2 * so / 3:.3f} meV")
print(f"Smallest allowed same-side ratio: {min_ratio:.3f}")
print(f"Ratio needed if Gamma9 lowest: {ratio_if_lowest:.3f}")
print(f"pz weight of top, chosen roots: {weights[0]:.5f}")
print(f"pz weight of top, swapped roots: {weights[1]:.3f}")
print(f"pz weight of lower Gamma7, chosen roots: {weight_low:.5f}")
print(f"Strength across c, top Gamma7: {across_top:.4f}")
print(f"Strength across c, Gamma9: {across9:.4f}")
print(f"Gamma9 topmost instead: cf {cf_alt:.2f}, so {so_alt:.2f} meV")
print(f"d(cf)/da, d(so)/da: {slopes[0][0]:.3f}, {slopes[0][1]:.3f}")
print(f"d(cf)/db, d(so)/db: {slopes[1][0]:.4f}, {slopes[1][1]:.4f}")
print(f"Estimate so = -3a/2: {-1.5 * a:.2f} meV")
for rho, c, s in anisotropic:
    print(f"SO ratio across/along {rho:.1f}: cf {c:.2f}, so_along {s:.2f} meV")
print(f"Rough zeta_p, zeta_d: {zeta_p:.0f}, {zeta_d:.0f} meV")
print(f"Model p-d energy distance: {pd_gap / 1e3:.1f} eV")
print(f"d weight where so vanishes: {d_weight_zero:.3f}")
print(f"d weight giving the found so: {d_weight:.3f}")
print(f"Full p-d diagonalization, so: {hybrid_full:.2f} meV")
print(f"Rough m_e, m_h, permittivity: {m_e}, {m_h}, {eps}")
print(f"Hydrogenic exciton binding: {binding(m_h):.1f} meV")
print(f"Binding loss, B hole 10% lighter: {shift:.2f} meV")
print(f"Corrected band splittings: {a_band:.2f}, {b_band:.2f} meV")
print(f"Corrected cf, so: {cf_band:.2f}, {so_band:.2f} meV")
print(f"B-hole mass where so reaches zero: {flip_mass:.3f} m0")
print(f"That mass relative to A hole: {flip_mass / m_h:.2f}")
print(f"Rough deformation potential: {deformation_eV:.1f} eV")
print(f"Strain: {strain * 100:.1f} %, cf shift: {cf_shift:.1f} meV")
print(f"Strained splittings: {strained[0]:.3f}, {strained[1]:.3f} meV")
print(f"kT at 4.2 K: {4.2 * k_meV:.2f} meV")
print(f"kT at 300 K: {300 * k_meV:.1f} meV")
print("no test failed")
```

Running it gives:

```
Given upper splitting a: 4.9 meV
Given lower splitting b: 43.7 meV
x, y: -4.9, 43.7 meV
Sum cf+so: 38.8 meV
Product cf*so: -321.195 meV^2
Discriminant: 2790.22 meV^2
Root of discriminant: 52.823 meV
Crystal field cf: 45.811 meV
Spin-orbit so: -7.011 meV
Distinct numerical solutions: 2
Numerical solution 1 (cf, so): 45.811, -7.011 meV
Numerical solution 2 (cf, so): -7.011, 45.811 meV
Gamma9 energy: 43.474 meV
Upper Gamma7 energy: 48.374 meV
Lower Gamma7 energy: -0.226 meV
Gamma7 block, first diagonal: 48.148 meV
Gamma7 block, off-diagonal: -3.305 meV
Smallest allowed same-side ratio: 3.732
Ratio needed if Gamma9 lowest: 1.112
pz weight of top, chosen roots: 0.00465
pz weight of top, swapped roots: 0.729
pz weight of lower Gamma7, chosen roots: 0.99535
Strength across c, top Gamma7: 0.4977
Strength across c, Gamma9: 0.5000
Gamma9 topmost instead: cf 45.68, so 7.82 meV
d(cf)/da, d(so)/da: 0.374, -1.374
d(cf)/db, d(so)/db: 1.0064, -0.0064
Estimate so = -3a/2: -7.35 meV
SO ratio across/along 0.5: cf 46.06, so_along -7.26 meV
SO ratio across/along 1.0: cf 45.81, so_along -7.01 meV
SO ratio across/along 2.0: cf 45.06, so_along -6.26 meV
Rough zeta_p, zeta_d: 20, 130 meV
Model p-d energy distance: 5.0 eV
d weight where so vanishes: 0.133
d weight giving the found so: 0.164
Full p-d diagonalization, so: -6.67 meV
Rough m_e, m_h, permittivity: 0.28, 0.59, 8.0
Hydrogenic exciton binding: 40.4 meV
Binding loss, B hole 10% lighter: 1.39 meV
Corrected band splittings: 3.51, 45.09 meV
Corrected cf, so: 46.67, -5.08 meV
B-hole mass where so reaches zero: 0.413 m0
That mass relative to A hole: 0.70
Rough deformation potential: 3.0 eV
Strain: 0.1 %, cf shift: 3.0 meV
Strained splittings: 4.887, 46.687 meV
kT at 4.2 K: 0.36 meV
kT at 300 K: 25.9 meV
no test failed
```
